# Outer fringing capacitance of a gate sidewall from quarter-circle field lines: a numerical check

```python
"""Outer fringing capacitance of a gate sidewall, per unit gate width, one side.

Result under test (quarter-circle field lines):
    C_arc = (2 k eps0 / pi) ln(1 + H/t)
Exact sidewall charge per volt for uniform permittivity and a long gate:
    C_side = (2 k eps0 / pi) arcosh(1 + H/t)
H: sidewall height, t: physical film thickness below the gate,
k: relative permittivity of the spacer outside the sidewall.
Conformal map: dz/dw = A sqrt((w+1)(w+p))/w, A = t/(pi sqrt(p));
gate on w<0, grounded plane on w>0, sidewall on -p<w<-1.
Lengths are in nm; capacitances are divided by eps0 unless converted.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# Example inputs: rough typical values for a planar TiN-gate transistor
H, t = 40.0, 3.0
k_film, k_spacer, k_oxide = 15.0, 7.0, 3.9
gate_length, plug_gap = 25.0, 20.0
bias, temperature = 0.8, 300.0
n_source, mass_source, k_source = 1e26, 1.1, 12.0   # m^-3, m_e, relative
n_TiN = 5e28                                        # m^-3
barrier, mass_tunnel = 2.0, 0.5                     # eV, m_e
strength = 10.0                                     # MV/cm, rough
to_fF_um = sc.epsilon_0 * 1e9                       # C/eps0 -> fF/um


def arc_cap(height, gap, k):
    return 2 * k / np.pi * np.log(1 + height / gap)


def exact_cap(height, gap, k):
    return 2 * k / np.pi * np.arccosh(1 + height / gap)


# ---------- Laplace solver on a graded grid, independent of the map ----------
FAR, H_MIN, RATIO = 4000.0, 1e-3, 1.22


def graded(length):
    n = int(np.ceil(np.log(1 + length * (RATIO - 1) / H_MIN) / np.log(RATIO)))
    g = RATIO ** np.arange(n + 1) - 1
    return g / g[-1] * length


def two_ended(length):
    half = graded(length / 2)
    return np.concatenate([half, length - half[-2::-1]])


def laplace_sidewall(height, gap, k_under, k_out, plug=False, left=FAR):
    """Charge on the vertical gate face per volt, divided by eps0."""
    left_part = -graded(left)[::-1]
    i0 = len(left_part) - 1
    x = np.concatenate([left_part, two_ended(plug_gap)[1:],
                        plug_gap + graded(FAR)[1:]])
    y = np.concatenate([gap - graded(gap)[::-1],
                        gap + two_ended(height)[1:],
                        gap + height + graded(FAR)[1:]])
    dx, dy = np.diff(x), np.diff(y)
    xc, yc = x[:-1] + dx / 2, y[:-1] + dy / 2
    k = np.where((xc < 0)[:, None] & (yc < gap)[None, :], k_under, k_out)
    gx = np.zeros((len(dx), len(y)))
    gx[:, :-1] += k * dy / 2
    gx[:, 1:] += k * dy / 2
    gx /= dx[:, None]
    gy = np.zeros((len(x), len(dy)))
    gy[:-1] += k * dx[:, None] / 2
    gy[1:] += k * dx[:, None] / 2
    gy /= dy
    idx = np.arange(len(x) * len(y)).reshape(len(x), len(y))
    a = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    b = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([a, b, a, b]),
                          np.concatenate([a, b, b, a])))).tocsr()
    X, Y = np.meshgrid(x, y, indexing="ij")
    tiny = 1e-9
    gate = (X <= tiny) & (Y >= gap - tiny) & (Y <= gap + height + tiny)
    fixed = gate | (Y < tiny)
    if plug:
        fixed |= (X >= plug_gap - tiny) & (Y <= gap + height + tiny)
    free = np.flatnonzero(~fixed.ravel())
    phi = gate.ravel().astype(float)
    rows = matrix[free]
    phi[free] = spsolve(rows[:, free].tocsc(), -(rows @ phi),
                        permc_spec="MMD_AT_PLUS_A")
    phi = phi.reshape(X.shape)
    on = gate[i0]
    return float(np.sum(gx[i0, on] * (1 - phi[i0 + 1, on])))


# ---------- Quarter-circle formula from an explicit sum of thin tubes ----------
edges = np.linspace(t, t + H, 20001)
radii = (edges[1:] + edges[:-1]) / 2
tube_sum = np.sum(k_spacer * np.diff(edges) / (np.pi * radii / 2))
C_arc, C_exact = arc_cap(H, t, k_spacer), exact_cap(H, t, k_spacer)
assert abs(tube_sum / C_arc - 1) < 1e-5


# ---------- Conformal map: geometry, field lines, local field ----------
def start_height(u, p, gap):
    """Height on the sidewall of the boundary point w = -u."""
    A = gap / (np.pi * np.sqrt(p))
    f = lambda q: np.sqrt(max((np.exp(q) - 1) * (p - np.exp(q)), 0.0))
    return gap + A * quad(f, 0, np.log(u), limit=300)[0]


def landing(u, p, gap):
    """End point in the z plane of the field line |w| = u."""
    A = gap / (np.pi * np.sqrt(p))

    def f(theta):
        w = u * np.exp(1j * theta)
        return A * np.sqrt(w + 1) * np.sqrt(w + p)
    re = quad(lambda s: f(s).real, 0, np.pi, limit=300)[0]
    im = quad(lambda s: f(s).imag, 0, np.pi, limit=300)[0]
    return 1j * start_height(u, p, gap) - 1j * (re + 1j * im)


def wall_field(u, p, gap):
    """Field at w = -u for 1 V, in V/nm."""
    A = gap / (np.pi * np.sqrt(p))
    return 1 / (np.pi * A * np.sqrt((u - 1) * (p - u)))


p = np.exp(2 * np.arccosh(1 + H / t))
assert abs(start_height(p, p, t) - (t + H)) < 1e-5 * H
u_mid = np.sqrt(p)
y_mid, z_mid = start_height(u_mid, p, t), landing(u_mid, p, t)
z_low, z_high = landing(1.0, p, t), landing(p, p, t)
for z in (z_low, z_mid, z_high):
    assert abs(z.imag) < 1e-4 * t          # every line ends on the plane
assert abs(z_mid.real / y_mid - 1) < 0.05  # middle line is nearly a circle
assert z_low.real < 0.5 * t                # lowest line is not
step = 1e-3 * u_mid
field_numeric = (np.log((u_mid + step) / (u_mid - step)) / np.pi
                 / (start_height(u_mid + step, p, t)
                    - start_height(u_mid - step, p, t)))
E_mid = wall_field(u_mid, p, t)
assert abs(field_numeric / E_mid - 1) < 1e-3
E_mid_arc = 2 / (np.pi * y_mid)
assert abs(E_mid / E_mid_arc - 1) < 0.08

# Very tall gate: the excess over the arcs, split at a middle height
p_tall, u_split = 1e8, 1e4
y_split = start_height(u_split, p_tall, 1.0)
y_top = start_height(p_tall, p_tall, 1.0)
low_excess = 0.5 * np.log(u_split) - np.log(y_split)
high_excess = 0.5 * np.log(p_tall / u_split) - np.log(y_top / y_split)
assert abs(low_excess - np.log(np.pi / 2)) < 1e-3
assert abs(high_excess - np.log(4 / np.pi)) < 1e-3

# ---------- Laplace solver against the formulas ----------
fd_base = laplace_sidewall(H, t, k_spacer, k_spacer)
fd_double = laplace_sidewall(2 * H, t, k_spacer, k_spacer)
H_short = 0.5 * t
fd_short = laplace_sidewall(H_short, t, k_spacer, k_spacer)
exact_short = exact_cap(H_short, t, k_spacer)
arc_short = arc_cap(H_short, t, k_spacer)
# tolerances: finite grid and the r^(-1/3) charge singularity at the corners
assert abs(fd_base / C_exact - 1) < 0.015
assert abs(fd_short / exact_short - 1) < 0.03
rise_arc = arc_cap(2 * H, t, k_spacer) - C_arc
rise_fd = fd_double - fd_base
assert abs(rise_fd / rise_arc - 1) < 0.03

# ---------- Neglected geometry and materials, and equal-EOT comparison ----------
eot = k_oxide * t / k_film
fd_film = laplace_sidewall(H, t, k_film, k_spacer)
fd_oxide = laplace_sidewall(H, eot, k_oxide, k_spacer)
fd_length = laplace_sidewall(H, t, k_film, k_spacer, left=gate_length / 2)
fd_plug = laplace_sidewall(H, t, k_film, k_spacer, plug=True)
arc_oxide = arc_cap(H, eot, k_spacer)
assert fd_oxide > fd_film and arc_oxide > C_arc
assert fd_plug > fd_film

# ---------- Screening in the electrodes (local linear response) ----------
# Rough for the source: the length found is shorter than 1/k_F per valley
# (about 1.3 nm in silicon), where the local form underestimates it.
kT = sc.k * temperature
N_band = 2 * (mass_source * sc.m_e * kT / (2 * np.pi * sc.hbar**2)) ** 1.5


def density(eta):
    f = lambda s: 2 * s * s * expit(eta - s * s)
    return N_band * 2 / np.sqrt(np.pi) * quad(f, 0, 12)[0]


eta = brentq(lambda e: density(e) - n_source, -5, 20)
dn_deta = (density(eta + 1e-3) - density(eta - 1e-3)) / 2e-3
lam_source = 1e9 * np.sqrt(k_source * sc.epsilon_0 * kT / (sc.e**2 * dn_deta))
EF_TiN = sc.hbar**2 * (3 * np.pi**2 * n_TiN) ** (2 / 3) / (2 * sc.m_e)
assert EF_TiN > 20 * kT                    # zero-temperature form is justified
lam_TiN = 1e9 * np.sqrt(sc.epsilon_0 * 2 * EF_TiN / (3 * sc.e**2 * n_TiN))
delta = 2 * k_spacer / np.pi * (lam_source / k_source + lam_TiN)
C_screen = 2 * k_spacer / np.pi * np.log((t + H + delta) / (t + delta))
series = quad(lambda r: 1 / (np.pi * r / (2 * k_spacer)
                             + lam_source / k_source + lam_TiN), t, t + H)[0]
assert abs(series / C_screen - 1) < 1e-8

# ---------- Field near the lower corner and tunnelling through the spacer ----------
probe = 0.5
u_probe = brentq(lambda u: start_height(u, p, t) - t - probe, 1.0001, u_mid)
MVcm = 10.0                                # 1 V/nm = 10 MV/cm
E_probe = bias * wall_field(u_probe, p, t) * MVcm
E_arc_max = bias * 2 / (np.pi * t) * MVcm
assert E_probe < strength
kappa = lambda s: np.sqrt(2 * mass_tunnel * sc.m_e * sc.e
                          * (barrier - bias * s / t)) / sc.hbar * 1e-9
wkb = 2 * quad(kappa, 0, t)[0]
assert wkb > 10

C_plate = k_film * gate_length / t
F = to_fF_um


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Gate height H", H, "nm")
show("Film thickness t", t, "nm")
show("Film permittivity", k_film)
show("Spacer permittivity", k_spacer)
show("Gate length", gate_length, "nm")
show("Bias", bias, "V")
show("Temperature", temperature, "K")
show("H/t", H / t)
show("ln(1+H/t)", np.log(1 + H / t))
show("arcosh(1+H/t)", np.arccosh(1 + H / t))
show("Prefactor 2 k eps0/pi", 2 * k_spacer / np.pi * F, "fF/um")
show("C_arc, one side", C_arc * F, "fF/um")
show("C_arc, one side", C_arc * sc.epsilon_0, "F/m")
show("C_side exact, uniform permittivity", C_exact * F, "fF/um")
show("C_side Laplace grid, uniform", fd_base * F, "fF/um")
show("Exact / arc", C_exact / C_arc)
show("Parallel-plate gate capacitance", C_plate * F, "fF/um")
show("Two sides C_arc / parallel plate", 200 * C_arc / C_plate, "%", 3)
show("Rise when H doubles, arc", rise_arc * F, "fF/um")
show("Rise when H doubles, Laplace grid", rise_fd * F, "fF/um")
show("Short gate height", H_short, "nm")
show("Short gate, arc", arc_short * F, "fF/um")
show("Short gate, exact", exact_short * F, "fF/um")
show("Short gate, Laplace grid", fd_short * F, "fF/um")
show("Middle line: start height", y_mid, "nm")
show("Middle line: landing distance", z_mid.real, "nm")
show("Middle line: exact field / arc field", E_mid / E_mid_arc)
show("Lower-corner line: landing distance", z_low.real, "nm")
show("Upper-corner line: landing distance", z_high.real, "nm")
show("Tall gate, lower-corner excess in log", low_excess)
show("Tall gate, upper-corner excess in log", high_excess)
show("EOT of film", eot, "nm")
show("Equal-EOT oxide film, arc", arc_oxide * F, "fF/um")
show("Equal-EOT oxide film, Laplace grid", fd_oxide * F, "fF/um")
show("High-k film under gate, Laplace grid", fd_film * F, "fF/um")
show("High-k film and finite gate length", fd_length * F, "fF/um")
show("Contact plug distance", plug_gap, "nm")
show("High-k film and contact plug", fd_plug * F, "fF/um")
show("Source electron density", n_source * 1e-6, "cm^-3")
show("Source permittivity", k_source)
show("Source density-of-states mass", mass_source, "m_e")
show("Source Fermi level above band edge / kT", eta, "", 3)
show("Source screening length, local estimate", lam_source, "nm", 3)
show("TiN electron density, rough", n_TiN * 1e-6, "cm^-3")
show("TiN screening length, free electrons", lam_TiN, "nm", 3)
show("Screening shift delta", delta, "nm", 3)
show("C_arc with screening", C_screen * F, "fF/um")
show("Largest arc field", E_arc_max, "MV/cm", 3)
show("Probe height above lower corner", probe, "nm")
show("Exact field at probe, uniform permittivity", E_probe, "MV/cm", 3)
show("Spacer breakdown strength, rough", strength, "MV/cm")
show("Tunnel barrier, rough", barrier, "eV")
show("Tunnel mass, rough", mass_tunnel, "m_e")
show("Tunnel exponent over distance t", wkb, "", 3)
show("Tunnel factor exp(-exponent)", np.exp(-wkb), "", 2)
print("all good")
```

Running it gives:

```
Gate height H: 40 nm
Film thickness t: 3 nm
Film permittivity: 15
Spacer permittivity: 7
Gate length: 25 nm
Bias: 0.8 V
Temperature: 300 K
H/t: 13.33
ln(1+H/t): 2.663
arcosh(1+H/t): 3.355
Prefactor 2 k eps0/pi: 0.03946 fF/um
C_arc, one side: 0.1051 fF/um
C_arc, one side: 1.051e-10 F/m
C_side exact, uniform permittivity: 0.1324 fF/um
C_side Laplace grid, uniform: 0.1326 fF/um
Exact / arc: 1.26
Parallel-plate gate capacitance: 1.107 fF/um
Two sides C_arc / parallel plate: 19 %
Rise when H doubles, arc: 0.02595 fF/um
Rise when H doubles, Laplace grid: 0.02607 fF/um
Short gate height: 1.5 nm
Short gate, arc: 0.016 fF/um
Short gate, exact: 0.03797 fF/um
Short gate, Laplace grid: 0.03806 fF/um
Middle line: start height: 10.34 nm
Middle line: landing distance: 10.1 nm
Middle line: exact field / arc field: 1.049
Lower-corner line: landing distance: 1.019 nm
Upper-corner line: landing distance: 62.75 nm
Tall gate, lower-corner excess in log: 0.4515
Tall gate, upper-corner excess in log: 0.2416
EOT of film: 0.78 nm
Equal-EOT oxide film, arc: 0.1561 fF/um
Equal-EOT oxide film, Laplace grid: 0.186 fF/um
High-k film under gate, Laplace grid: 0.1302 fF/um
High-k film and finite gate length: 0.1365 fF/um
Contact plug distance: 20 nm
High-k film and contact plug: 0.1842 fF/um
Source electron density: 1e+20 cm^-3
Source permittivity: 12
Source density-of-states mass: 1.1 m_e
Source Fermi level above band edge / kT: 2.41
Source screening length, local estimate: 0.603 nm
TiN electron density, rough: 5e+22 cm^-3
TiN screening length, free electrons: 0.0604 nm
Screening shift delta: 0.493 nm
C_arc with screening: 0.09951 fF/um
Largest arc field: 1.7 MV/cm
Probe height above lower corner: 0.5 nm
Exact field at probe, uniform permittivity: 2.45 MV/cm
Spacer breakdown strength, rough: 10 MV/cm
Tunnel barrier, rough: 2 eV
Tunnel mass, rough: 0.5 m_e
Tunnel exponent over distance t: 27.4
Tunnel factor exp(-exponent): 1.2e-12
all good
```
